# Streaming motion in GaAs: why the mean velocity ignores the field

**Question**

I am stuck on an exercise about ideal streaming motion in GaAs. An electron of effective mass $0.067\,m_e$ is accelerated from rest by a uniform field. As soon as its kinetic energy reaches 36 meV it emits an optical phonon, stops, and starts again. I am to show that the time-averaged velocity is about $2.2\times10^7$ cm/s, whatever the field.

Two things bother me. A stronger field accelerates the electron harder, so why is the average not larger? And when I average the velocity over the path between two emissions, I get two thirds of the peak velocity, about $2.9\times10^7$ cm/s. Which average is right, and does the result describe real GaAs?

**Answer**

A stronger field does accelerate the electron harder, but it also brings the next emission sooner, and the two effects cancel. Your two thirds is a correct average over distance, while the exercise asks for the average over time.

**The ideal cycle**

Let $m$ be the effective mass, $E_0=36$ meV the phonon energy, $F>0$ the field strength and $e>0$ the elementary charge. I count velocity along the force, which for an electron points against the field. The band is isotropic and parabolic, emission at $E_0$ is instantaneous, and nothing else scatters the electron.

An electron that emits at exactly $E_0$ keeps zero kinetic energy, so every component of its momentum is zero. Whatever its state below threshold was, after its first emission it follows the same cycle.

From rest, the momentum grows as $p=eFt$. Emission occurs when $p^2/2m=E_0$, that is at

$$p_0=\sqrt{2mE_0},\qquad v_0=\frac{p_0}{m}=\sqrt{\frac{2E_0}{m}},\qquad T=\frac{p_0}{eF},$$

where $v_0$ is the peak velocity and $T$ the flight time. The work done by the force equals the energy gained, $eFd=E_0$, so the flight length is $d=E_0/(eF)$. The mean velocity is distance over time:

$$\bar v=\frac dT=\frac{E_0}{eF}\,\frac{eF}{p_0}=\frac{E_0}{p_0}=\frac{p_0}{2m}=\frac{v_0}{2}.$$

Both $d$ and $T$ are proportional to $1/F$, so the field drops out. With the numbers,

$$\bar v=\frac{0.036\times1.602\times10^{-19}\ \text{J}}{2.653\times10^{-26}\ \text{kg m/s}}=2.17\times10^{5}\ \text{m/s}=2.17\times10^{7}\ \text{cm/s}.$$

At 0.1 kV/cm a flight covers 3600 nm in 16.56 ps; at 1 kV/cm it covers 360 nm in 1.66 ps. The ratio is the same.

Your other average follows from $v^2=2eFx/m$, or $v=v_0\sqrt{x/d}$. Its mean over $x$ is $v_0\int_0^1\sqrt u\,du=2v_0/3$. This gives equal weight to equal distances, although the electron spends more time on the slow ones. In time the velocity rises linearly from 0 to $v_0$, and its mean is $v_0/2$.

**If the last flight is unfinished**

Start from rest and let $t=NT+\tau$ with $0\le\tau<T$. The $N$ full flights cover $Nv_0T/2$, and the last one covers $eF\tau^2/2m=v_0\tau^2/(2T)$, because $eF/m=v_0/T$. Therefore

$$x-\frac{v_0t}{2}=\frac{v_0}{2}\left(\frac{\tau^2}{T}-\tau\right)=-\frac{v_0}{2}\,\tau\left(1-\frac{\tau}{T}\right).$$

The lag is largest at $\tau=T/2$, where it is $v_0T/8$, or 90 nm at 1 kV/cm. After division by $t$ it vanishes at long times. Stepping the equation of motion for 800 ps gives 2.164, 2.173 and $2.175\times10^7$ cm/s at 0.1, 0.3 and 1 kV/cm. The first value is about 0.5 % low, within the limit $T/(4t)=16.56/3200$ that the unfinished flight allows. The last value lies just above $v_0/2=2.174\times10^7$ cm/s because the finite time step lets the electron pass the threshold slightly before it emits.

**A band that is not parabolic**

The argument used only work and momentum, so $\bar v=E_0/p_0$ holds for any isotropic band in which $E$ rises steadily with $p$ from zero. If $E(1+aE)=p^2/2m$, then $p_0=\sqrt{2mE_0(1+aE_0)}$, and the parabolic result is divided by $\sqrt{1+aE_0}$. With a rough $a=0.6$ per eV this factor is $\sqrt{1.0216}$, and $\bar v$ falls by about 1 %, to $2.15\times10^7$ cm/s.

**When emission takes time**

So far the phonon was emitted at once, but real emission takes time. In GaAs the main coupling is polar. I take as given the Fröhlich coupling, whose squared matrix element in a volume $V$ is $C/(Vq^2)$, with

$$C=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right),\qquad \hbar\omega=E_0.$$

Here $\hbar q$ is the momentum given to the phonon, and $\kappa_\infty$ and $\kappa_s$ are the high-frequency and static dielectric constants. Let $k$ and $k'$ be the wave numbers before and after emission, and $c$ the cosine of the angle between them. In a cold lattice the golden rule gives

$$W=\frac{2\pi}{\hbar}\int\!\frac{d^3k'}{(2\pi)^3}\,\frac{C}{q^2}\,\delta\!\left(\frac{\hbar^2k'^2}{2m}-E+E_0\right)=\frac{Cmk'}{2\pi\hbar^3}\int_{-1}^{1}\!\frac{dc}{k^2+k'^2-2kk'c}.$$

The azimuth contributed $2\pi$, and the delta function turned $k'^2dk'$ into $mk'/\hbar^2$. The remaining integral is $\frac{1}{kk'}\ln\frac{k+k'}{k-k'}$.

Write $s=p/p_0$. Energy conservation reads $(k+k')(k-k')=(p_0/\hbar)^2$, so the argument of the logarithm is $(s+\sqrt{s^2-1})^2$ and the logarithm is $2\,\mathrm{arcosh}\,s$. With $k=smv_0/\hbar$,

$$W=G\,\frac{\mathrm{arcosh}\,s}{s},\qquad G=\frac{e^2\omega}{2\pi\varepsilon_0\hbar v_0}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right).$$

The rough values $\kappa_s=12.9$ and $\kappa_\infty=10.9$ give $G=7.8$ per ps. The rate starts from zero at threshold, so the electron overshoots. Measured in units of $p_0$ and $T$, the motion contains one parameter, $GT$, which is proportional to $1/F$.

To see which way the velocity moves, let $\theta$ be the mean time between emissions. In a steady state the field supplies what the phonons remove, $eF\bar v=E_0/\theta$, and since $E_0/(eFT)=v_0/2$,

$$\bar v=\frac{v_0}{2}\,\frac{T}{\theta}.$$

Let emission occur at energy $E_0(1+\epsilon)$ with small $\epsilon$. The electron keeps a momentum $\sqrt\epsilon$ in units of $p_0$. I work to first order in $\epsilon$.

- The weight $1/q^2$ is proportional to $1+2\sqrt\epsilon\,c$, so the mean of $c$ is $2\sqrt\epsilon/3$. The next flight starts with mean forward momentum $2\epsilon/3$.
- The sideways momentum has mean square $2\epsilon/3$ and persists during the flight. The forward momentum at emission is then $\sqrt{1+\epsilon-p_\perp^2}\approx1+\epsilon/2-\epsilon/3$ on average.

The forward momentum grows by 1 per time $T$, so

$$\frac{\theta}{T}\approx1+\frac{\epsilon}{2}-\frac{\epsilon}{3}-\frac{2\epsilon}{3}=1-\frac{\epsilon}{2},\qquad \bar v\approx\frac{v_0}{2}\left(1+\frac{\langle\epsilon\rangle}{2}\right).$$

The velocity goes up, because the momentum left after emission shortens the next flight by more than the overshoot lengthens it. The forward part is a head start, and the sideways part lowers the forward momentum needed to reach the threshold. The sign depends on the forward weight of polar emission: for isotropic emission the head start is missing, $\theta/T\approx1+\epsilon/6$, and the velocity would fall slightly below $v_0/2$.

For the size, put $s=1+\delta$, so that $\epsilon\approx2\delta$ and $W\approx G\sqrt{2\delta}$. The chance of still not having emitted at $\delta$ is $\exp(-b\,\delta^{3/2})$ with $b=\frac{2\sqrt2}{3}GT$. Its integral over $\delta$ is the mean overshoot:

$$\frac{\langle\epsilon\rangle}{2}\approx\langle\delta\rangle=\Gamma(5/3)\,b^{-2/3}\approx0.94\,(GT)^{-2/3}.$$

At 0.1, 0.3 and 1 kV/cm, $GT$ is 129.7, 43.2 and 13.0, and the estimate gives an excess over $v_0/2$ of 3.7, 7.6 and 17 %. A Monte Carlo calculation with 2000 electrons, using the full rate and angular distribution in a cold lattice, gives 3.4, 6.9 and 16.8 %. These values are good to about 0.3 points: with exact flight times instead of a time step, and many more electrons, they become 3.5, 7.1 and 16.5 %. With the nonparabolic band of the previous section the last one drops to about 14 %. At 1 kV/cm the estimate itself puts the mean $\epsilon$ at about 0.34, which is no longer small, so the close match there is partly luck. The last velocity is $2.5\times10^7$ cm/s. With $GT$ raised to $10^5$ the same calculation returns $0.50\,v_0$, so the ideal result is the limit of fast emission.

**When the phonons cannot hold the electron**

An electron moving along the force gains energy at the rate $eFv_0s=2sE_0/T$ and loses it on average at $E_0W$. Loss can match gain where

$$GT\,\frac{\mathrm{arcosh}\,s}{s^2}\ge2.$$

The fraction has a maximum of about 0.448, near $s=1.31$. As $GT=13.0$ at 1 kV/cm, the condition fails at every energy once the field exceeds $13.0\times0.448/2\approx2.9$ kV/cm. In a run at twice this field the mean energy reached 9.5 eV after 30 flight times. That number belongs to the model, which has a single parabolic band, and it shows that the plateau is gone. Below 2.9 kV/cm the plateau is not safe either: the fraction tends to zero at large $s$, so an electron that gets far enough up can still escape. Such escapes are rare well below this field but become common as it is approached.

**How this compares with real GaAs**

The mass and phonon energy are realistic, but the other assumptions are hard to meet together.

- **Temperature.** For absorption, $k'>k$ and the same integral gives $\mathrm{arcosh}\,s\to\mathrm{arsinh}\,s$, multiplied by the phonon occupation. Along the ideal path at 1 kV/cm this means 0.05 absorptions per flight at 77 K but about 4 at 300 K. The count grows as $1/F$, and at 0.1 kV/cm it is already 0.55 at 77 K. Streaming therefore needs a cold crystal, and the weaker the field, the colder.
- **Other collisions.** A rough mobility of $10^5$ cm²/Vs near 77 K corresponds to a relaxation time $\mu m/e=3.8$ ps. This time belongs to thermal energies. If it also held up to $E_0$, there would be about 0.4 collisions per flight at 1 kV/cm and more than 4 at 0.1 kV/cm. These counts are only a guide, because impurity scattering is weaker near $E_0$ but much stronger at the slow start of each flight. Weak fields are thus spoiled by these collisions and strong ones by slow emission, and for these values no field makes both errors small.
- **Upper valleys and the gap.** The highest energy in the 1 kV/cm run was 223 meV, below the upper valleys at roughly 300 meV and far below the gap of roughly 1.5 eV, so no electron in that run came near impact ionization. A finite run does not set a strict upper limit, however: in a larger and longer run of the same model a rare electron, about one in 30000 over 60 flight times, passes 300 meV. Tunnelling across the gap would have to span about 15 µm at this field.
- **Filling of states.** At $10^{15}$ cm⁻³ the states below $E_0$ are on average 0.2 % full. Streaming electrons crowd into a forward part of them, where the filling is higher. Scattering between electrons is left out.

At room temperature the measured drift velocity of GaAs peaks at very roughly $2\times10^7$ cm/s, at a few kV/cm, and then falls towards roughly $1\times10^7$ cm/s as electrons move to the heavier upper valleys. The peak lies close to $v_0/2$, but this does not confirm the model, whose cycle is already broken by absorption at that temperature, with more than one absorption per flight at 3 kV/cm. For a device at high field that is long enough for the electrons to reach a steady state, $2.2\times10^7$ cm/s would be about a factor of two too high as a saturation velocity. In a very short device an electron may cross after only a few collisions, and a saturation velocity does not describe it.

The full set of values is in the numerical output below.

## Calculated quantities

```
effective mass: 0.067 m_e
phonon energy: 36 meV
threshold momentum p0: 2.653e-26 kg m/s
peak velocity v0: 4.347e+07 cm/s
ideal mean velocity v0/2: 2.174e+07 cm/s
ideal mean velocity v0/2: 2.174e+05 m/s
--- field 0.1 kV/cm
flight time: 16.56 ps
flight length: 3600 nm
stepped ideal velocity: 2.164e+07 cm/s
G T (dimensionless): 129.7
polar emission velocity: 2.25e+07 cm/s
excess over ideal: 3.4 %
top energy in run: 55 meV
absorptions per flight at 77 K: 0.55
absorptions per flight at 300 K: 40.94
relaxing collisions per flight: 4.35
--- field 0.3 kV/cm
flight time: 5.52 ps
flight length: 1200 nm
stepped ideal velocity: 2.173e+07 cm/s
G T (dimensionless): 43.2
polar emission velocity: 2.32e+07 cm/s
excess over ideal: 6.9 %
top energy in run: 85 meV
absorptions per flight at 77 K: 0.18
absorptions per flight at 300 K: 13.65
relaxing collisions per flight: 1.45
--- field 1.0 kV/cm
flight time: 1.66 ps
flight length: 360 nm
stepped ideal velocity: 2.175e+07 cm/s
G T (dimensionless): 13.0
polar emission velocity: 2.54e+07 cm/s
excess over ideal: 16.8 %
top energy in run: 223 meV
absorptions per flight at 77 K: 0.05
absorptions per flight at 300 K: 4.09
relaxing collisions per flight: 0.43
--- further checks and sizes
velocity, other start, 1 kV/cm: 2.171e+07 cm/s
largest lag seen, 1 kV/cm: 90.0 nm
lag bound v0 T/8, 1 kV/cm: 90.0 nm
nonparabolicity (rough): 0.6 1/eV
nonparabolic mean velocity: 2.151e+07 cm/s
dielectric constants (rough): 12.9, 10.9
emission prefactor G: 7.83 1/ps
fast-emission limit, v/v0: 0.5005
critical field: 2.90 kV/cm
mean energy after run at twice that: 9.5 eV (model only)
upper valleys (rough): 300 meV
gap (rough): 1.5 eV; drop per flight / gap: 0.024
cold mobility (rough): 1e+05 cm2/Vs
relaxation time from it: 3.81 ps
density 1e+15 cm^-3, mean filling below E0: 0.0019
```
